# Hyperferroelectric condition: lattice polarisation at zero displacement field: verification in Python

```python
"""
Hyperferroelectric condition.
Result under test: with Landau energy f(P) = a P^2/2 + b P^4/4 (b > 0), the
energy at D = 0 is f + 2 pi P^2/eps_inf (Gaussian) = f + P^2/(2 eps0 eps_inf)
(SI), and its minimum is polar exactly when the LO mode is unstable:
a + 4 pi/eps_inf < 0 (Gaussian), a + 1/(eps0 eps_inf) < 0 (SI).
P: lattice polarisation (Born charge x displacement / volume, at zero field)
eps_inf: clamped-ion dielectric constant; a: TO coefficient; a_LO: LO one.
Wavenumbers of unstable modes are printed with a leading i.
PbTe inputs are rough typical values; softened films are hypothetical.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
rng = np.random.default_rng(4)

# ---- Elimination of the field from the electric enthalpy (Gaussian) ----
P_s, E_s, D_s, f_s = sp.symbols("P E D f", real=True)
k_s = sp.symbols("eps_inf", positive=True)
enthalpy = f_s - E_s * P_s - k_s * E_s**2 / (8 * sp.pi)
legendre = enthalpy + E_s * D_s / (4 * sp.pi)
E_solution = sp.solve(sp.diff(legendre, E_s), E_s)[0]
energy_D0 = legendre.subs(E_s, E_solution).subs(D_s, 0)
assert sp.simplify(energy_D0 - f_s - 2 * sp.pi * P_s**2 / k_s) == 0
# Gaussian and SI forms agree for 1 C/m^2 (erg/cm^3 -> J/m^3 is 0.1)
P_gauss = 10 * const.c / 1e4
assert np.isclose(0.1 * 2 * np.pi * P_gauss**2, 1 / (2 * eps0), rtol=1e-6)

# ---- Microscopic slab: point dipoles on a simple cubic lattice ----
# Each site has a lattice dipole (set to 1) and an electronic polarisability.
cut = 600
x = np.arange(-cut, cut + 1)
r2 = (x[:, None]**2 + x[None, :]**2).astype(float)
inside = (r2 > 0) & (r2 <= cut**2)
plane_sum = np.sum(r2[inside]**-1.5) + 2 * np.pi / cut
g = np.arange(-6, 7)
G = 2 * np.pi * np.sqrt(g[:, None]**2 + g[None, :]**2).ravel()
G = G[G > 0]
layers, polarisability = 41, 0.18
mid = layers // 2
T_normal = -plane_sum * np.eye(layers)
T_inplane = 0.5 * plane_sum * np.eye(layers)
for i in range(layers):
    for j in range(layers):
        if i != j:
            coupling = 2 * np.pi * np.sum(G * np.exp(-G * abs(i - j)))
            T_normal[i, j] = coupling
            T_inplane[i, j] = -0.5 * coupling
ones = np.ones(layers)


def relax_electrons(T):
    """Total dipole and energy curvature at the central layer."""
    induced = np.linalg.solve(np.eye(layers) / polarisability - T, T @ ones)
    total = ones + induced
    return total[mid], -(T @ total)[mid]


dip_normal, curv_normal = relax_electrons(T_normal)
dip_inplane, curv_inplane = relax_electrons(T_inplane)
response = np.linalg.solve(np.eye(layers) / polarisability - T_normal, ones)
slab_eps = 1 / (1 - 4 * np.pi * response[mid])
slab_difference = curv_normal - curv_inplane
slab_formula = 4 * np.pi * dip_inplane**2 / slab_eps
assert np.isclose(slab_difference, slab_formula, rtol=1e-4)
assert np.isclose(dip_normal, dip_inplane / slab_eps, rtol=1e-4)

# ---- Several polar modes, one TO unstable: sign of static eps decides LO ----
count_unstable = count_stable = 0
eps_test = 10.0
for trial in range(2000):
    Q = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    spring = rng.uniform(0.2, 2.0, 3)
    z = rng.normal(size=3)
    K1 = Q @ np.diag(spring * [-1, 1, 1]) @ Q.T
    K2 = Q @ np.diag(spring * [-1, -1, 1]) @ Q.T
    shift = 4 * np.pi * np.outer(z, z) / eps_test
    lo = np.linalg.eigvalsh(K1 + shift)
    eps_static = eps_test + 4 * np.pi * z @ np.linalg.solve(K1, z)
    ratio = np.prod(lo) / np.prod(np.linalg.eigvalsh(K1))
    assert np.isclose(ratio, eps_static / eps_test, rtol=1e-7, atol=1e-9)
    assert (lo[0] < 0) == (eps_static > 0)
    assert np.linalg.eigvalsh(K2 + shift)[0] < 0
    count_unstable += int(lo[0] < 0)
    count_stable += int(lo[0] >= 0)
assert count_unstable > 100 and count_stable > 100

# ---- First-order case, b = -1, c = 1: polar although LO is stable ----
p = np.linspace(0, 1.5, 150001)


def sextic_state(a_lo):
    u = a_lo * p**2 / 2 - p**4 / 4 + p**6 / 6
    local = (u[1:-1] < u[:-2]) & (u[1:-1] < u[2:])
    return p[np.argmin(u)] > 0.1, bool(np.any(local))


lim_global, lim_meta = 3 / 16, 1 / 4
assert sextic_state(0.99 * lim_global) == (True, True)
assert sextic_state(1.01 * lim_global) == (False, True)
assert sextic_state(0.99 * lim_meta) == (False, True)
assert sextic_state(1.01 * lim_meta) == (False, False)

# ---- Worked example: PbTe regime, rough typical values ----
lattice_nm, born, eps_inf, nu_PbTe = 0.646, 6.0, 33.0, 32.0
gap_eV, mass_ratio, carriers_cm3 = 0.3, 0.05, 1e18
film_nm, temperature = 5.0, 300.0
b = 7e10                       # J m^5/C^4, chosen
nu_weak, nu_strong = 60.0, 130.0   # magnitudes of imaginary TO wavenumbers
volume = (lattice_nm * 1e-9)**3 / 4
mu = 207.2 * 127.6 / (207.2 + 127.6) * const.atomic_mass
to_omega = 2 * np.pi * const.c * 100     # cm^-1 -> rad/s
a_dep = 1 / (eps0 * eps_inf)


def a_from_nu2(nu2):
    return mu * volume * nu2 * to_omega**2 / (born * e)**2


def label(nu2):
    return ("i" if nu2 < 0 else "") + f"{np.sqrt(abs(nu2)):.1f}"


def minimum(energy, top=0.5):
    grid = np.linspace(0, top, 2001)
    k = np.argmin(energy(grid))
    low, high = grid[max(k - 1, 0)], grid[min(k + 1, 2000)]
    res = minimize_scalar(energy, bounds=(low, high), method="bounded",
                          options={"xatol": 1e-11})
    return res.x, res.fun


def landau(a, depolarised):
    extra = a_dep if depolarised else 0.0
    return lambda P: a * P**2 / 2 + b * P**4 / 4 + extra * P**2 / 2


nu_split2 = (born * e)**2 / (eps0 * eps_inf * volume * mu) / to_omega**2
nu_threshold = np.sqrt(nu_split2)
states = {}
for name, nu2 in (("PbTe", nu_PbTe**2), ("weak", -nu_weak**2),
                  ("strong", -nu_strong**2)):
    a = a_from_nu2(nu2)
    P_short, _ = minimum(landau(a, False))
    P_open, U_open = minimum(landau(a, True))
    # LO frequency from curvature of the D = 0 energy in the displacement
    step = 1e-14
    U = landau(a, True)
    Pstep = born * e * step / volume
    curvature = volume * (U(Pstep) - 2 * U(0.0) + U(-Pstep)) / step**2
    nu_lo2 = curvature / mu / to_omega**2
    assert np.isclose(nu_lo2, nu2 + nu_split2, rtol=1e-4)
    assert np.isclose(P_short, np.sqrt(max(-a / b, 0)), atol=1e-6)
    assert np.isclose(P_open, np.sqrt(max(-(a + a_dep) / b, 0)), atol=1e-6)
    assert (P_open > 1e-4) == (nu_lo2 < 0)
    states[name] = dict(a=a, nu2=nu2, lo2=nu2 + nu_split2, Ps=P_short,
                        Po=P_open, U=U_open, stat=eps_inf + 1 / (eps0 * a))
S = states["strong"]
a_lo = S["a"] + a_dep
assert np.isclose(S["U"], -a_lo**2 / (4 * b), rtol=1e-6)
field = S["Po"] / (eps0 * eps_inf)       # V/m
drop = field * film_nm * 1e-9
thickness_limit_nm = gap_eV / field * 1e9
depth_meV = -S["U"] * volume / e * 1e3
kT_meV = const.k * temperature / e * 1e3

# Interband tunnelling: two-band WKB integral against its closed form
Eg = gap_eV * e
mass = mass_ratio * const.m_e
speed = np.sqrt(Eg / (2 * mass))
integral = quad(lambda y: np.sqrt(max(0.25 - y * y, 0.0)), -0.5, 0.5)[0]
wkb = 2 * Eg**2 * integral / (hbar * speed * e * field)
kane = np.pi * np.sqrt(mass) * Eg**1.5 / (2 * np.sqrt(2) * hbar * e * field)
assert np.isclose(wkb, kane, rtol=1e-6)

# Largest instability for which the film's potential drop stays below the gap


def excess_drop(nu):
    P_here, _ = minimum(landau(a_from_nu2(-nu**2), True))
    return P_here * a_dep * film_nm * 1e-9 - gap_eV


nu_edge = brentq(excess_drop, nu_threshold + 1e-3, nu_strong)
P_edge = gap_eV * eps0 * eps_inf / (film_nm * 1e-9)
edge_formula = nu_threshold * np.sqrt(1 + b * P_edge**2 / a_dep)
assert np.isclose(nu_edge - nu_threshold, edge_formula - nu_threshold,
                  rtol=1e-3)

# Falling eps_inf: 20 % lower at the short-circuit polarisation (assumed)
drop_fraction = 0.2


def energy_soft_eps(P):
    local_eps = eps_inf * (1 - drop_fraction * (P / S["Ps"])**2)
    return landau(S["a"], False)(P) + P**2 / (2 * eps0 * local_eps)


P_soft_eps, _ = minimum(energy_soft_eps)
h = 1e-4
curv0 = (energy_soft_eps(h) - 2 * energy_soft_eps(0.0)
         + energy_soft_eps(-h)) / h**2
assert np.isclose(curv0, a_lo, rtol=1e-4)

# Rotation into the plane, isotropic quartic term, scaled variables


def final_direction(a_plane):
    def energy(v):
        px, pz = v
        return (a_plane * px**2 / 2 + a_lo * pz**2 / 2) / abs(a_lo) \
            + (px**2 + pz**2)**2 / 4
    px, pz = minimize(energy, [0.4, 0.4], method="BFGS").x
    return "normal" if abs(pz) > abs(px) else "plane"


assert final_direction(0.9 * a_lo) == "normal"
assert final_direction(1.1 * a_lo) == "plane"
assert final_direction(S["a"]) == "plane"     # same TO coefficient in plane

sheet_carriers = carriers_cm3 * film_nm * 1e-7
sheet_bound = S["Po"] / e * 1e-4

# ---- Output ----
print(f"slab test: eps_inf = {slab_eps:.3f}")
print(f"slab test: curvature difference = {slab_difference:.4f} (1/cell vol.)")
print(f"slab test: 4 pi Z^2/eps_inf = {slab_formula:.4f} (1/cell vol.)")
print(f"3-mode trials, LO unstable / stable = {count_unstable} / {count_stable}")
print(f"input lattice constant = {lattice_nm} nm, Born charge = {born} e")
print(f"input eps_inf = {eps_inf}, quartic b = {b:.1e} J m^5/C^4")
print(f"input gap = {gap_eV} eV, mass = {mass_ratio} m_e")
print(f"input film = {film_nm} nm, carriers = {carriers_cm3:.0e} cm^-3")
print(f"cell volume = {volume*1e27:.5f} nm^3")
print(f"reduced mass = {mu/const.atomic_mass:.2f} u")
print(f"1/(eps0 eps_inf) = {a_dep/1e9:.3f} 1e9 m/F")
print(f"threshold TO wavenumber = i{nu_threshold:.2f} cm^-1")
for name, s in states.items():
    print(f"[{name}] TO = {label(s['nu2'])}, LO = {label(s['lo2'])} cm^-1")
    print(f"[{name}] a = {s['a']/1e9:.3f}, a_LO = "
          f"{(s['a']+a_dep)/1e9:.3f} 1e9 m/F")
    print(f"[{name}] formal static eps = {s['stat']:.1f}")
    print(f"[{name}] P(E=0) = {s['Ps']*100:.2f}, P(D=0) = "
          f"{s['Po']*100:.2f} uC/cm2")
print("the lines below are for the strong case")
print(f"total polarisation at D=0 = {S['Po']/eps_inf*100:.3f} uC/cm2")
print(f"displacement at E=0 = {S['Ps']*volume/(born*e)*1e9:.4f} nm")
print(f"displacement at D=0 = {S['Po']*volume/(born*e)*1e9:.4f} nm")
print(f"depolarising field = {field/1e8:.2f} MV/cm")
print(f"potential drop over film = {drop:.2f} V")
print(f"thickness where drop equals gap = {thickness_limit_nm:.2f} nm")
print(f"tunnelling exponent = {wkb:.3f}")
print(f"TO limit for drop below bulk gap = i{nu_edge:.2f} cm^-1")
print(f"width of that window = {nu_edge-nu_threshold:.2f} cm^-1")
print(f"P(D=0) at that limit = {P_edge*100:.2f} uC/cm2")
print(f"well depth = {depth_meV:.2f} meV/cell, kT(300 K) = {kT_meV:.2f} meV")
print(f"background carriers = {sheet_carriers:.2e} cm^-2")
print(f"P(D=0)/e = {sheet_bound:.2e} cm^-2")
print(f"assumed eps_inf drop at P(E=0) = {drop_fraction*100:.0f} %")
print(f"P(D=0) with falling eps_inf = {P_soft_eps*100:.2f} uC/cm2")
print(f"isotropic quartic: in-plane TO must lie above {label(S['lo2'])} cm^-1 (in nu^2)")
print(f"first-order limits a_LO c/b^2 = {lim_global:.4f}, {lim_meta:.4f}")
print("tests ok")
```

Output:

```
slab test: eps_inf = 10.194
slab test: curvature difference = 20.3668 (1/cell vol.)
slab test: 4 pi Z^2/eps_inf = 20.3668 (1/cell vol.)
3-mode trials, LO unstable / stable = 1669 / 331
input lattice constant = 0.646 nm, Born charge = 6.0 e
input eps_inf = 33.0, quartic b = 7.0e+10 J m^5/C^4
input gap = 0.3 eV, mass = 0.05 m_e
input film = 5.0 nm, carriers = 1e+18 cm^-3
cell volume = 0.06740 nm^3
reduced mass = 78.97 u
1/(eps0 eps_inf) = 3.422 1e9 m/F
threshold TO wavenumber = i100.43 cm^-1
[PbTe] TO = 32.0, LO = 105.4 cm^-1
[PbTe] a = 0.347, a_LO = 3.770 1e9 m/F
[PbTe] formal static eps = 358.0
[PbTe] P(E=0) = 0.00, P(D=0) = 0.00 uC/cm2
[weak] TO = i60.0, LO = 80.5 cm^-1
[weak] a = -1.222, a_LO = 2.201 1e9 m/F
[weak] formal static eps = -59.5
[weak] P(E=0) = 13.21, P(D=0) = 0.00 uC/cm2
[strong] TO = i130.0, LO = i82.5 cm^-1
[strong] a = -5.735, a_LO = -2.312 1e9 m/F
[strong] formal static eps = 13.3
[strong] P(E=0) = 28.62, P(D=0) = 18.17 uC/cm2
the lines below are for the strong case
total polarisation at D=0 = 0.551 uC/cm2
displacement at E=0 = 0.0201 nm
displacement at D=0 = 0.0127 nm
depolarising field = 6.22 MV/cm
potential drop over film = 3.11 V
thickness where drop equals gap = 0.48 nm
tunnelling exponent = 0.238
TO limit for drop below bulk gap = i100.74 cm^-1
width of that window = 0.32 cm^-1
P(D=0) at that limit = 1.75 uC/cm2
well depth = 8.03 meV/cell, kT(300 K) = 25.85 meV
background carriers = 5.00e+11 cm^-2
P(D=0)/e = 1.13e+14 cm^-2
assumed eps_inf drop at P(E=0) = 20 %
P(D=0) with falling eps_inf = 16.17 uC/cm2
isotropic quartic: in-plane TO must lie above i82.5 cm^-1 (in nu^2)
first-order limits a_LO c/b^2 = 0.1875, 0.2500
tests ok
```
